# The Colle-Salvetti correlation formula from a cusp-satisfying pair factor: a numerical check

```python
"""Colle-Salvetti correlation energy from the pair factor 1 - phi,
  phi = exp(-beta^2 r^2) (1 - Phi (1 + r/2)),  beta = q rho^(1/3).
Result under test (hartree atomic units):
  E_c = -4a Int (P0/rho) [1 + b rho^(-8/3) L exp(-c rho^(-1/3))]
                         / (1 + d rho^(-1/3)) dR
P0: Hartree-Fock pair density at contact, normalized to N(N-1)/2 pairs;
L: its Laplacian in the separation r at r = 0; kappa = L/P0; A = 1 - Phi.
The unfitted derivation gives a = sqrt(pi)(1-pi/4)/q^3, b = 1/q^2,
d = 1/(sqrt(pi) q); the damping constant c exists only in the fit.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, scf, fci, dft, lib

lib.num_threads(1)
PI = np.pi
SPI = np.sqrt(PI)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
a_fit, b_fit, c_fit, d_fit = 0.04918, 0.132, 0.2533, 0.349
q_ref = 2.29

# ---------- cusp of the pair factor ----------
r_s, b_s, P_s = sp.symbols("r beta Phi", positive=True)
factor = 1 - sp.exp(-b_s**2 * r_s**2) * (1 - P_s * (1 + r_s / 2))
cusp = sp.simplify(sp.diff(factor, r_s).subs(r_s, 0) / factor.subs(r_s, 0))
assert cusp == sp.Rational(1, 2)


# ---------- radial integrals over the separation ----------
def phi(r, beta, Phi):
    return np.exp(-(beta * r)**2) * (1 - Phi * (1 + r / 2))


def radial(f, beta):
    return quad(f, 0, 12 / beta, epsabs=1e-13, epsrel=1e-11, limit=200)[0]


def linear_energy(beta, kappa, Phi=None):
    """-2 Int r shape phi dr; Phi from the linear sum rule unless given."""
    def shape(r):
        return np.exp(kappa * r * r / 6)
    if Phi is None:
        def w(r):
            return shape(r) * np.exp(-(beta * r)**2) * r * r
        Phi = radial(w, beta) / radial(lambda r: w(r) * (1 + r / 2), beta)
    energy = -2 * radial(lambda r: r * shape(r) * phi(r, beta, Phi), beta)
    return energy, Phi


C1 = 1 - PI / 4
C2 = 0.25 + PI / 32 - PI / (8 * np.sqrt(2))
for beta in (0.6, 1.3, 2.29, 4.0):
    A = 1 / (1 + SPI * beta)
    Phi0 = SPI * beta * A
    root = brentq(lambda p: radial(lambda r: r * r * phi(r, beta, p), beta),
                  0.0, 1.0, xtol=1e-13)
    assert abs(root - Phi0) < 1e-8
    full = radial(lambda r: r * (phi(r, beta, Phi0)**2
                                 - 2 * phi(r, beta, Phi0)), beta)
    assert np.isclose(full, (-C1 * A + C2 * A * A) / beta**2, rtol=1e-7)
    h = 0.01 * beta**2
    ep, pp = linear_energy(beta, h)
    em, pm = linear_energy(beta, -h)
    slope_relaxed = (ep - em) / (2 * h)
    slope_Phi = (pp - pm) / (2 * h)
    slope_frozen = (linear_energy(beta, h, Phi0)[0]
                    - linear_energy(beta, -h, Phi0)[0]) / (2 * h)
    assert np.isclose(slope_Phi, -SPI * A * A / (12 * beta), rtol=1e-3)
    assert np.isclose(slope_relaxed,
                      -C1 * A * (3 - A) / (12 * beta**4), rtol=1e-3)
    assert np.isclose(slope_frozen,
                      (3 * PI / 8 - 1) * A / (6 * beta**4), rtol=1e-3)
    assert slope_frozen > 0 > slope_relaxed
    if beta == 2.29:
        Phi_quadratic = brentq(
            lambda p: radial(lambda r: r * r * (phi(r, beta, p)**2
                                                - 2 * phi(r, beta, p)), beta),
            0.5 * Phi0, Phi0 + 0.01, xtol=1e-12)
        sample = (Phi0, Phi_quadratic, C1 * A / beta**2, C2 * A * A / beta**2,
                  slope_frozen, slope_relaxed)


# ---------- contact Laplacian from closed-shell orbitals ----------
def fields(mol, occ, points):
    """Density, contact pair density and its Laplacian in the separation."""
    ao = mol.eval_gto("GTOval_sph_deriv2", points)
    o = ao[0] @ occ
    grad = np.array([ao[k] @ occ for k in (1, 2, 3)])
    lap_o = (ao[4] + ao[7] + ao[9]) @ occ
    rho = 2 * (o**2).sum(1)
    grad_rho = 4 * (grad * o).sum(2)
    tau = (grad**2).sum(axis=(0, 2))
    lap_rho = 4 * (tau + (o * lap_o).sum(1))
    L = rho * tau - (grad_rho**2).sum(0) / 4 + rho * lap_rho / 8
    return rho, rho**2 / 4, L, rho * tau


neon = gto.M(atom="Ne 0 0 0", basis="cc-pvdz", verbose=0)
mf_ne = scf.RHF(neon).run()
occ_ne = mf_ne.mo_coeff[:, :5]


def pair_density(R, s):
    o1, o2 = neon.eval_gto("GTOval_sph",
                           np.array([R + s / 2, R - s / 2])) @ occ_ne
    rho1, rho2, gamma = 2 * o1 @ o1, 2 * o2 @ o2, 2 * o1 @ o2
    return rho1 * rho2 / 2 - gamma**2 / 4


def laplacian_fd(R, h):
    return sum(2 * (pair_density(R, h * e) - pair_density(R, 0 * e)) / h**2
               for e in np.eye(3))


for R in (np.array([0.2, 0.3, -0.25]), np.array([0.7, -0.4, 0.6])):
    numeric = (4 * laplacian_fd(R, 0.01) - laplacian_fd(R, 0.02)) / 3
    _, _, L, scale = fields(neon, occ_ne, R[None, :])
    assert abs(numeric - L[0]) < 1e-4 * scale[0]


# ---------- fitted form; uniform gas against LYP from libxc ----------
def fitted_parts(rho, P0, L):
    pre = -4 * a_fit * P0 / rho / (1 + d_fit * rho**(-1 / 3))
    corr = b_fit * rho**(-8 / 3) * L * np.exp(-c_fit * rho**(-1 / 3))
    return pre, pre * corr, 1 + corr


for rho in (0.02, 0.3, 2.0):
    kF = (3 * PI**2 * rho)**(1 / 3)

    def gas_lap(x):
        gamma = 3 * rho * (np.sin(x) - x * np.cos(x)) / x**3
        pair = rho**2 / 2 - gamma**2 / 4
        return 6 * (pair - rho**2 / 4) / (x / kF)**2
    L = (4 * gas_lap(0.1) - gas_lap(0.2)) / 3
    local, lap, _ = fitted_parts(rho, rho**2 / 4, L)
    grid_rho = np.array([[rho], [0.0], [0.0], [0.0]])
    exc = dft.libxc.eval_xc(",lyp", grid_rho, spin=0, deriv=1)[0][0]
    assert np.isclose((local + lap) / rho, exc, rtol=2e-5)

# ---------- helium: Hartree-Fock and full CI ----------
helium = gto.M(atom="He 0 0 0", basis="cc-pvqz", verbose=0)
mf = scf.RHF(helium)
mf.conv_tol = 1e-11
mf.kernel()
C = mf.mo_coeff
occ = C[:, :1]
solver = fci.FCI(mf)
e_fci, civec = solver.kernel()
dm_fci = C @ solver.make_rdm1(civec, C.shape[1], helium.nelec) @ C.T
d_dm = dm_fci - mf.make_rdm1()
dE = e_fci - mf.e_tot
dT = np.sum(helium.intor("int1e_kin") * d_dm)
dV = np.sum(helium.intor("int1e_nuc") * d_dm)
dW = dE - dT - dV
assert dT > 0 and dW < 1.5 * dE


def gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def on_axis(R):
    return np.column_stack([0 * R, 0 * R, R])


t, w = gauss(300)
Rg = 12 * t**2
vol = 4 * PI * Rg**2 * 24 * t * w
rho, P0, L, _ = fields(helium, occ, on_axis(Rg))
assert abs(vol @ rho - 2) < 1e-5
local, lap, _ = fitted_parts(rho, P0, L)
E_local, E_lap = vol @ local, vol @ lap
E_cs = E_local + E_lap
assert abs(E_cs - dE) < 0.1 * abs(dE)


def derived_parts(rho, P0, L, q):
    beta = q * rho**(1 / 3)
    A = 1 / (1 + SPI * beta)
    pre = -4 * PI * C1 * P0 * A / beta**2
    corr = L / P0 * (3 - A) / (12 * beta**2)
    return pre, pre * corr, 1 + corr


pre, pre_corr, _ = derived_parts(rho, P0, L, q_ref)
D_local, D_lap = vol @ pre, vol @ pre_corr

# ---------- helium: pair integral without expansion in r ----------
table = np.linspace(0, 21, 4201)
orbital = CubicSpline(table, (helium.eval_gto("GTOval_sph", on_axis(table))
                              @ occ)[:, 0])
t, wt = gauss(80)
u, wu = gauss(120)
mu, wm = gauss(40)
R = (8 * t**2)[:, None]
wR = (16 * t * wt)[:, None] * 4 * PI * R**2
length = 2 * R + 8
r = length * u**2
wr = 2 * length * u * wu * 4 * PI
square = (R**2 + r**2 / 4)[:, :, None]
cross = (R * r)[:, :, None] * mu
plus = orbital(np.sqrt(square + cross))
minus = orbital(np.sqrt(np.maximum(square - cross, 0)))
pair_avg = (plus**2 * minus**2) @ wm
assert abs(np.sum(wR * wr * r**2 * pair_avg) - 1) < 1e-3


def unexpanded(q, relaxed):
    """Interaction energy change and change in the number of pairs."""
    beta = q * (2 * orbital(R)**2)**(1 / 3)
    if relaxed:
        g = wr * r**2 * pair_avg * np.exp(-(beta * r)**2)
        Phi = (g.sum(1) / (g * (1 + r / 2)).sum(1))[:, None]
    else:
        Phi = SPI * beta / (1 + SPI * beta)
    f = phi(r, beta, Phi)
    hole = wR * wr * pair_avg * (f * f - 2 * f)
    return np.sum(hole * r), np.sum(hole * r**2)


closed = unexpanded(q_ref, False)
relaxed = unexpanded(q_ref, True)

# ---------- brackets at several distances ----------
Rs = np.array([0.5, 1.0, 2.0, 3.0])
rho_s, P_s0, L_s, _ = fields(helium, occ, on_axis(Rs))
bracket_derived = derived_parts(rho_s, P_s0, L_s, q_ref)[2]
bracket_fitted = fitted_parts(rho_s, P_s0, L_s)[2]
assert bracket_derived[-1] < 0 < bracket_fitted.min()

# ---------- output ----------
print("Energies in hartree, lengths in bohr, unless stated")
print(f"fitted a, b, c, d (a.u.): {a_fit} {b_fit} {c_fit} {d_fit}")
print(f"1-pi/4 = {C1:.5f}; coefficient of phi^2 part = {C2:.5f}")
print(f"q = {q_ref}: derived a = {SPI*C1/q_ref**3:.5f} a.u.")
print(f"q = {q_ref}: derived b = {1/q_ref**2:.4f} a.u.")
print(f"q = {q_ref}: derived d = {1/(SPI*q_ref):.4f} a.u.")
q_a = (SPI * C1 / a_fit)**(1 / 3)
print(f"q giving the fitted a: {q_a:.4f}; then b = {1/q_a**2:.4f},"
      f" d = {1/(SPI*q_a):.4f} a.u.")
print("At beta = 2.29 1/bohr:")
print(f"  Phi, linear sum rule: {sample[0]:.5f}")
print(f"  Phi, sum rule with phi^2: {sample[1]:.5f}")
print(f"  radial integral, linear part: {-sample[2]:.6f} bohr^2")
print(f"  radial integral, phi^2 part: {sample[3]:.6f} bohr^2")
print(f"  slope in kappa, Phi frozen: {sample[4]:.4e} bohr^4")
print(f"  slope in kappa, Phi relaxed: {sample[5]:.4e} bohr^4")
print("Helium, cc-pVQZ:")
print(f"  Hartree-Fock energy: {mf.e_tot:.6f}")
print(f"  full CI energy: {e_fci:.6f}")
print(f"  full CI correlation energy: {dE:.5f}")
print(f"  change of kinetic energy: {dT:.5f}")
print(f"  change of nuclear attraction: {dV:.5f}")
print(f"  change of electron repulsion: {dW:.5f}")
print(f"  fitted formula, local part: {E_local:.5f}")
print(f"  fitted formula, Laplacian part: {E_lap:.5f}")
print(f"  fitted formula, total: {E_cs:.5f} = {E_cs*HARTREE_EV:.3f} eV")
print(f"  fitted minus full CI: {100*(E_cs/dE-1):.1f} % of full CI")
print(f"Helium, derived formula, q = {q_ref}, no damping:")
print(f"  local part: {D_local:.5f}; Laplacian part: {D_lap:.5f}")
print(f"Helium, pair integral without expansion, q = {q_ref}:")
print(f"  closed-form Phi: energy {closed[0]:.5f},"
      f" pair-number error {closed[1]:.4f}")
print(f"  Phi from linear sum rule: energy {relaxed[0]:.5f},"
      f" pair-number error {relaxed[1]:.4f}")
print("Distance, density (bohr^-3), derived bracket, fitted bracket:")
for row in zip(Rs, rho_s, bracket_derived, bracket_fitted):
    print("  %.1f  %.3e  %.3f  %.3f" % row)
print("q, unexpanded energy: closed-form Phi, sum-rule Phi:")
for q in (1.6, 1.8, 2.0, 2.29, 2.6):
    print(f"  {q:.2f}  {unexpanded(q, False)[0]:.5f}"
          f"  {unexpanded(q, True)[0]:.5f}")
print("tests ok")
```

It prints:

```
Energies in hartree, lengths in bohr, unless stated
fitted a, b, c, d (a.u.): 0.04918 0.132 0.2533 0.349
1-pi/4 = 0.21460; coefficient of phi^2 part = 0.07049
q = 2.29: derived a = 0.03167 a.u.
q = 2.29: derived b = 0.1907 a.u.
q = 2.29: derived d = 0.2464 a.u.
q giving the fitted a: 1.9776; then b = 0.2557, d = 0.2853 a.u.
At beta = 2.29 1/bohr:
  Phi, linear sum rule: 0.80233
  Phi, sum rule with phi^2: 0.80134
  radial integral, linear part: -0.008089 bohr^2
  radial integral, phi^2 part: 0.000525 bohr^2
  slope in kappa, Phi frozen: 2.1336e-04 bohr^4
  slope in kappa, Phi relaxed: -3.6022e-04 bohr^4
Helium, cc-pVQZ:
  Hartree-Fock energy: -2.861514
  full CI energy: -2.902411
  full CI correlation energy: -0.04090
  change of kinetic energy: 0.04065
  change of nuclear attraction: -0.00301
  change of electron repulsion: -0.07853
  fitted formula, local part: -0.05814
  fitted formula, Laplacian part: 0.01656
  fitted formula, total: -0.04158 = -1.132 eV
  fitted minus full CI: 1.7 % of full CI
Helium, derived formula, q = 2.29, no damping:
  local part: -0.04217; Laplacian part: 0.02962
Helium, pair integral without expansion, q = 2.29:
  closed-form Phi: energy -0.04223, pair-number error -0.0123
  Phi from linear sum rule: energy -0.02397, pair-number error 0.0008
Distance, density (bohr^-3), derived bracket, fitted bracket:
  0.5  5.440e-01  0.549  0.752
  1.0  9.930e-02  0.390  0.724
  2.0  4.437e-03  -1.120  0.607
  3.0  2.326e-04  -6.803  0.880
q, unexpanded energy: closed-form Phi, sum-rule Phi:
  1.60  -0.10244  -0.04431
  1.80  -0.07754  -0.03685
  2.00  -0.05977  -0.03080
  2.29  -0.04223  -0.02397
  2.60  -0.03017  -0.01860
tests ok
```
